# Why relativity reverses the caesium–francium trend in ionisation energy and polarisability: verification in Python

```python
"""Claim under test: for one valence electron in the LDA-exchange field of the
closed-shell ion, infinite c gives I(Fr) < I(Cs) and alpha(Fr) > alpha(Cs),
whereas physical c reverses both inequalities.
I = ionisation energy, alpha = static dipole polarisability, c = speed of light.
P, Q = large and small radial components; kappa = Dirac angular number.
'core' and 'valence' may be given different c, which separates the indirect
effect (core field changes) from the direct one (valence dynamics changes).
Hartree atomic units throughout unless a printed label says otherwise."""
from functools import lru_cache
import numpy as np
from numpy.polynomial import legendre
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import BSpline, CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

C = 1 / constants.fine_structure
INF = np.inf
EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0]

# B-spline basis and Gauss quadrature on an exponentially stretched grid
BOX, INNER, CELLS, DEGREE, NG = 60.0, 3e-4, 56, 7, 10
edges = INNER * np.expm1(np.linspace(0, np.log1p(BOX / INNER), CELLS + 1))
edges[0], edges[-1] = 0.0, BOX
knots = np.r_[[0.0] * DEGREE, edges, [BOX] * DEGREE]
xg, wg = legendre.leggauss(NG)
half = np.diff(edges) / 2
r = (edges[:-1, None] + half[:, None] * (xg + 1)).ravel()
w = (half[:, None] * wg).ravel()
spline = BSpline(knots, np.eye(CELLS + DEGREE), DEGREE)
splines, slopes = spline(r), spline.derivative()(r)
partial = np.array([legendre.legval(xg, legendre.legint(row, lbnd=-1))
                    for row in np.eye(NG)]).T
partial = partial @ np.linalg.inv(legendre.legvander(xg, NG - 1))


def running_integral(f):
    """Integral of f from 0 to every quadrature point."""
    cells = f.reshape(CELLS, NG)
    totals = (cells @ wg) * half
    before = np.cumsum(totals) - totals
    return (before[:, None] + (cells @ partial.T) * half[:, None]).ravel()


@lru_cache(None)
def radial_basis(kappa):
    l = kappa if kappa > 0 else -kappa - 1
    b = splines[:, l + 1:-1]
    d = slopes[:, l + 1:-1] + kappa * b / r[:, None]
    return b, d, b.T @ (w[:, None] * b), 0.5 * d.T @ (w[:, None] * d)


def levels(kappa, v, c):
    """Electron levels below 1e4 hartree: energies, P and Q (as columns)."""
    b, d, s, t = radial_basis(kappa)
    vb = b.T @ ((w * v)[:, None] * b)
    if np.isinf(c):
        # inverted problem: keeps small energies accurate on a very fine grid
        shift = -0.6 * np.max(-v * r) ** 2
        mu, a = eigh(s, t + vb - shift * s)
        mu, a = mu[::-1], a[:, ::-1]
        keep = mu > 1 / (1e4 - shift)
        mu, a = mu[keep], a[:, keep]
        p = b @ (a / np.sqrt(mu))
        return shift + 1 / mu, p, np.zeros_like(p)
    n = len(s)
    vd = d.T @ ((w * v)[:, None] * d) / (4 * c * c)
    zero = np.zeros_like(s)
    e, a = eigh(np.block([[vb, t], [t, vd - t]]),
                np.block([[s, zero], [zero, t / (2 * c * c)]]))
    e, a = e[n:], a[:, n:]
    keep = e < 1e4
    e, a = e[keep], a[:, keep]
    return e, b @ a[:n], d @ a[n:] / (2 * c)


def nuclear(z, radius, x):
    return np.where(x < radius, -z * (3 - (x / radius) ** 2) / (2 * radius),
                    -z / x)


def hartree(rho):
    outer = running_integral(rho / r)
    return running_integral(rho) / r + (w @ (rho / r) - outer)


def exchange(rho):
    return -(3 * rho / (4 * np.pi * r * r) / np.pi) ** (1 / 3)


def core_density(v, shells, c):
    """Radial density of each l and the sum of occupied level energies."""
    rho, band = np.zeros((4, len(r))), 0.0
    for l, count in enumerate(shells):
        for kappa in ([-1] if l == 0 else [l, -l - 1]):
            e, p, q = levels(kappa, v, c)
            occ = 2 * abs(kappa)
            rho[l] += occ * np.sum(p[:, :count]**2 + q[:, :count]**2, axis=1)
            band += occ * e[:count].sum()
    return rho, band


def solve_ion(z, radius, shells, c, u):
    """Self-consistent u = r * (Hartree + exchange), Anderson mixing."""
    us, fs = [], []
    for _ in range(80):
        rho, band = core_density(nuclear(z, radius, r) + u / r, shells, c)
        total = rho.sum(axis=0)
        f = r * (hartree(total) + exchange(total)) - u
        if np.max(np.abs(f)) < 1e-6:
            return u, rho, band
        us, fs = (us + [u])[-6:], (fs + [f])[-6:]
        u = u + 0.4 * f
        if len(us) > 1:
            du, df = np.diff(us, axis=0).T, np.diff(fs, axis=0).T
            u = u - (du + 0.4 * df) @ np.linalg.lstsq(df, f, rcond=None)[0]
    raise AssertionError("ion field did not converge")


ANGULAR = {1: 1 / 9, -2: 2 / 9}


def valence(v, shells, c):
    """Lowest s level above the core and its second-order polarisability."""
    ns, npp = shells[0], shells[1]
    es, ps, qs = levels(-1, v, c)
    p0, q0 = ps[:, ns], qs[:, ns]
    out = dict(s=es[ns:], I=-es[ns], density=p0**2 + q0**2, gap=[], dip=[])
    out["radius"] = w @ (r * out["density"])
    alpha = resonance = 0.0
    for kappa, factor in ANGULAR.items():
        ep, pp, qp = levels(kappa, v, c)
        dip = ((w * r * p0) @ pp + (w * r * q0) @ qp)[npp:]
        gap = ep[npp:] - es[ns]
        terms = 2 * factor * dip**2 / gap
        alpha += terms.sum()
        resonance += terms[0]
        out["gap"].append(gap[0])
        out["dip"].append(abs(dip[0]))
    out["alpha"], out["share"] = alpha, resonance / alpha
    return out


def shoot(z, radius, u, low, high, reach=INF):
    """s level by outward and inward integration; the relativistic factor
    is faded out beyond r = reach."""
    field = CubicSpline(np.log(r), u)

    def mismatch(e):
        def rhs(x, y):
            rr = np.exp(x)
            kin = e - float(nuclear(z, radius, rr)) - float(field(x)) / rr
            mass = 1 + kin / (2 * C * C) / (1 + (rr / reach) ** 4)
            return [y[0] + rr * mass * y[1], -y[1] - 2 * rr * kin * y[0]]
        a, m, b = r[0], 4.0, 45.0
        v0 = float(nuclear(z, radius, a)) + u[0] / a
        opts = dict(method="DOP853", rtol=1e-9, atol=1e-12)
        out = solve_ivp(rhs, [np.log(a), np.log(m)],
                        [1.0, -2 * (e - v0) * a / 3], **opts).y[:, -1]
        inn = solve_ivp(rhs, [np.log(b), np.log(m)],
                        [1.0, -(np.sqrt(-2 * e) + 1 / b)], **opts).y[:, -1]
        out, inn = out / np.linalg.norm(out), inn / np.linalg.norm(inn)
        return out[0] * inn[1] - out[1] * inn[0]
    return brentq(mismatch, low, high, xtol=1e-9)


# --- tests of the solver on exactly solvable cases ---
hydrogen = valence(-1 / r, (0, 0), INF)
assert abs(hydrogen["I"] - 0.5) < 1e-6
assert abs(hydrogen["alpha"] - 4.5) < 1e-4
worst = 0.0
for kappa, n in ((-1, 1), (1, 2), (-2, 2)):
    gamma = np.sqrt(kappa**2 - (55 / C) ** 2)
    exact = C*C * (1 / np.sqrt(1 + (55 / C / (n - abs(kappa) + gamma))**2) - 1)
    worst = max(worst, abs(levels(kappa, -55 / r, C)[0][0] / exact - 1))
assert worst < 1e-4  # point charge: non-integer power of r at the origin

# angular factors: weights of the j states in (l=1, m=0, spin up)
ls, vec = np.linalg.eigh([[0, np.sqrt(0.5)], [np.sqrt(0.5), -0.5]])
cos2 = 0.5 * np.sum(wg * xg**2)
assert np.allclose(ls, [-1, 0.5])
assert np.allclose(vec[0]**2 * cos2, [ANGULAR[1], ANGULAR[-2]])

# --- atoms: all four combinations of core and valence speed of light ---
atoms = {"Rb": (37, 85, (4, 3, 1)), "Cs": (55, 133, (5, 4, 2)),
         "Fr": (87, 223, (6, 5, 3, 1))}
ions, res, size, virial = {}, {}, {}, {}
for name, (z, mass_number, shells) in atoms.items():
    size[name] = 1.2e-15 * mass_number ** (1 / 3) / BOHR
    x = r * z ** (1 / 3) / 0.8853
    guess = (z - 1) * (1 - 1 / (1 + 0.536 * x) ** 2)
    for core_c in (INF, C):
        ions[name, core_c] = solve_ion(z, size[name], shells, core_c, guess)
        guess, rho, band = ions[name, core_c]
        total = rho.sum(axis=0)
        assert abs(w @ total - (z - 1)) < 1e-6
        v = nuclear(z, size[name], r) + guess / r
        if core_c == INF:
            kinetic = band - w @ (total * v)
            potential = w @ (total * (nuclear(z, size[name], r)
                             + hartree(total) / 2 + 0.75 * exchange(total)))
            virial[name] = -potential / kinetic
            # the finite nucleus shifts the ratio from 2 by about 1e-4
            assert abs(virial[name] - 2) < 4e-4
        for val_c in (INF, C):
            res[name, core_c, val_c] = valence(v, shells, val_c)

# --- the reversal ---
nr = {a: res[a, INF, INF] for a in atoms}
rel = {a: res[a, C, C] for a in atoms}
assert nr["Rb"]["I"] > nr["Cs"]["I"] > nr["Fr"]["I"]
assert nr["Rb"]["alpha"] < nr["Cs"]["alpha"] < nr["Fr"]["alpha"]
assert rel["Fr"]["I"] > rel["Cs"]["I"]
assert rel["Fr"]["alpha"] < rel["Cs"]["alpha"]

# --- direct and indirect parts, quantum-defect changes ---
direct = {a: res[a, INF, C]["I"] - nr[a]["I"] for a in atoms}
indirect = {a: res[a, C, INF]["I"] - nr[a]["I"] for a in atoms}
assert direct["Fr"] > abs(indirect["Fr"])
defect = {}
for a in atoms:
    nu_nr = 1 / np.sqrt(-2 * nr[a]["s"][:2])
    nu_rel = 1 / np.sqrt(-2 * res[a, INF, C]["s"][:2])
    defect[a] = nu_nr - nu_rel
    assert abs(defect[a][1] / defect[a][0] - 1) < 0.15
growth = defect["Fr"][0] / defect["Cs"][0]
assert 2.0 < growth < 3.5

# first-order account of the indirect effect in Fr, shell by shell
rho_nr, rho_rel = ions["Fr", INF][1], ions["Fr", C][1]
weight = w * nr["Fr"]["density"]
shell_shift = [weight @ hartree(rho_rel[l] - rho_nr[l]) for l in range(4)]
x_shift = weight @ (exchange(rho_rel.sum(axis=0)) - exchange(rho_nr.sum(axis=0)))
first_order = -(sum(shell_shift) + x_shift)
assert shell_shift[0] + shell_shift[1] > 0 > shell_shift[2] + shell_shift[3]
assert abs(first_order - indirect["Fr"]) < 0.2 * direct["Fr"]

# independent integration of the Fr valence level, and origin of the effect
e_fr = -rel["Fr"]["I"]
e_shoot = shoot(87, size["Fr"], ions["Fr", C][0], e_fr - 0.003, e_fr + 0.003)
assert abs(e_shoot - e_fr) < 1e-5
REACH = 0.1
e_near = shoot(87, size["Fr"], ions["Fr", INF][0],
               -res["Fr", INF, C]["I"] - 0.005, -nr["Fr"]["I"] + 0.005, REACH)
near_share = (-e_near - nr["Fr"]["I"]) / direct["Fr"]
assert 0.5 < near_share < 1.3

# polarisability of Fr from the energy in a finite electric field
FIELD = 1e-4
v = nuclear(87, size["Fr"], r) + ions["Fr", C][0] / r
es, ps, qs = levels(-1, v, C)
es, ps, qs = es[6:], ps[:, 6:], qs[:, 6:]
energies, couplings = [es], []
for kappa, factor in ANGULAR.items():
    ep, pp, qp = levels(kappa, v, C)
    wr = (w * r)[:, None]
    energies.append(ep[5:])
    couplings.append(np.sqrt(factor) * ((wr * ps).T @ pp[:, 5:]
                                        + (wr * qs).T @ qp[:, 5:]))
h = np.diag(np.concatenate(energies))
k = len(es)
h[:k, k:] = FIELD * np.hstack(couplings)
h[k:, :k] = h[:k, k:].T
alpha_field = -2 * (np.linalg.eigvalsh(h)[0] - es[0]) / FIELD**2
assert abs(alpha_field / rel["Fr"]["alpha"] - 1) < 3e-3

# --- printed results ---
tag = {INF: "inf ", C: "phys"}
print(f"speed of light {C:.4f} a.u.; 1 hartree = {EV:.5f} eV")
print("nuclear radii (bohr): " + ", ".join(f"{a} {size[a]:.3e}" for a in atoms))
print("I in hartree, mean radius <r> in bohr, alpha in bohr^3")
for (a, cc, vc), d in res.items():
    print(f"{a} core c {tag[cc]} valence c {tag[vc]}: I {d['I']:.5f}"
          f"  <r> {d['radius']:.3f}  alpha {d['alpha']:.1f}")
for label, data in (("infinite c", nr), ("physical c", rel)):
    print(f"{label}, I in eV: " + ", ".join(
        f"{a} {data[a]['I'] * EV:.3f}" for a in atoms))
    print(f"{label}, Fr minus Cs: I {data['Fr']['I'] - data['Cs']['I']:+.5f}"
          f" hartree, alpha {data['Fr']['alpha'] - data['Cs']['alpha']:+.1f} bohr^3")
print("resonance ns->np1/2, np3/2: gaps (hartree), radial dipoles (bohr)")
for a in ("Cs", "Fr"):
    for label, data in (("inf ", nr), ("phys", rel)):
        d = data[a]
        print(f"{a} c {label}: gaps {d['gap'][0]:.5f} {d['gap'][1]:.5f}"
              f"  dipoles {d['dip'][0]:.3f} {d['dip'][1]:.3f}"
              f"  share of alpha {100 * d['share']:.1f} %")
print("relativistic change of I (hartree)")
for a in atoms:
    tot = rel[a]["I"] - nr[a]["I"]
    print(f"{a}: direct {direct[a]:+.5f}  indirect {indirect[a]:+.5f}"
          f"  interaction {tot - direct[a] - indirect[a]:+.5f}  total {tot:+.5f}")
print("direct change of quantum defect (no unit)")
for a, (z, _, _) in atoms.items():
    print(f"{a}: ns {defect[a][0]:.4f}  (n+1)s {defect[a][1]:.4f}"
          f"  bare Coulomb {1 - np.sqrt(1 - (z / C)**2):.4f}")
print(f"defect change, ratio Fr/Cs {growth:.3f}; Z^2 ratio {(87 / 55)**2:.3f}")
print("Fr 7s level shift from core change, first order (hartree)")
print("Hartree part: " + ", ".join(
    f"{n} shells {s:+.5f}" for n, s in zip("spdf", shell_shift)))
print(f"exchange part {x_shift:+.5f}; resulting change of I {first_order:+.5f}")
print(f"Fr direct effect kept with relativity faded out beyond {REACH} bohr:"
      f" {100 * near_share:.1f} %")
print(f"Fr 7s level (hartree): basis {e_fr:.7f}, shooting {e_shoot:.7f}")
print(f"Fr alpha (bohr^3): sum {rel['Fr']['alpha']:.2f},"
      f" finite field {alpha_field:.2f}")
print(f"hydrogen test: I {hydrogen['I']:.7f} hartree,"
      f" alpha {hydrogen['alpha']:.5f} bohr^3")
print(f"Sommerfeld levels Z=55, largest relative error {worst:.1e}")
print("virial ratio -V/T of ions, infinite c: " + ", ".join(
    f"{a} {virial[a]:.6f}" for a in atoms))
print("checks complete")
```

It prints:

```
speed of light 137.0360 a.u.; 1 hartree = 27.21139 eV
nuclear radii (bohr): Rb 9.971e-05, Cs 1.158e-04, Fr 1.375e-04
I in hartree, mean radius <r> in bohr, alpha in bohr^3
Rb core c inf  valence c inf : I 0.19437  <r> 4.508  alpha 189.9
Rb core c inf  valence c phys: I 0.20186  <r> 4.387  alpha 167.5
Rb core c phys valence c inf : I 0.19131  <r> 4.558  alpha 197.3
Rb core c phys valence c phys: I 0.19860  <r> 4.436  alpha 174.1
Cs core c inf  valence c inf : I 0.17630  <r> 5.031  alpha 276.1
Cs core c inf  valence c phys: I 0.19263  <r> 4.731  alpha 206.0
Cs core c phys valence c inf : I 0.16967  <r> 5.163  alpha 302.7
Cs core c phys valence c phys: I 0.18502  <r> 4.857  alpha 226.5
Fr core c inf  valence c inf : I 0.16955  <r> 5.278  alpha 318.4
Fr core c inf  valence c phys: I 0.21979  <r> 4.444  alpha 139.7
Fr core c phys valence c inf : I 0.15327  <r> 5.661  alpha 408.8
Fr core c phys valence c phys: I 0.19572  <r> 4.776  alpha 182.5
infinite c, I in eV: Rb 5.289, Cs 4.797, Fr 4.614
infinite c, Fr minus Cs: I -0.00675 hartree, alpha +42.4 bohr^3
physical c, I in eV: Rb 5.404, Cs 5.035, Fr 5.326
physical c, Fr minus Cs: I +0.01070 hartree, alpha -44.0 bohr^3
resonance ns->np1/2, np3/2: gaps (hartree), radial dipoles (bohr)
Cs c inf : gaps 0.06664 0.06664  dipoles 5.244 5.244  share of alpha 99.7 %
Cs c phys: gaps 0.07126 0.07680  dipoles 5.064 5.003  share of alpha 99.3 %
Fr c inf : gaps 0.06312 0.06312  dipoles 5.481 5.481  share of alpha 99.7 %
Fr c phys: gaps 0.07602 0.09232  dipoles 4.967 4.708  share of alpha 98.0 %
relativistic change of I (hartree)
Rb: direct +0.00748  indirect -0.00307  interaction -0.00019  total +0.00422
Cs: direct +0.01633  indirect -0.00663  interaction -0.00098  total +0.00872
Fr: direct +0.05024  indirect -0.01628  interaction -0.00778  total +0.02617
direct change of quantum defect (no unit)
Rb: ns 0.0300  (n+1)s 0.0259  bare Coulomb 0.0371
Cs: ns 0.0730  (n+1)s 0.0626  bare Coulomb 0.0841
Fr: ns 0.2090  (n+1)s 0.1821  bare Coulomb 0.2274
defect change, ratio Fr/Cs 2.864; Z^2 ratio 2.502
Fr 7s level shift from core change, first order (hartree)
Hartree part: s shells +0.00847, p shells +0.00897, d shells -0.00086, f shells -0.00110
exchange part +0.00203; resulting change of I -0.01752
Fr direct effect kept with relativity faded out beyond 0.1 bohr: 96.0 %
Fr 7s level (hartree): basis -0.1957184, shooting -0.1957184
Fr alpha (bohr^3): sum 182.51, finite field 182.50
hydrogen test: I 0.5000000 hartree, alpha 4.50000 bohr^3
Sommerfeld levels Z=55, largest relative error 3.4e-09
virial ratio -V/T of ions, infinite c: Rb 2.000011, Cs 2.000028, Fr 2.000085
checks complete
```
